# When a Defect Complex Outnumbers Both of Its Isolated Constituents: verification in Python

```python
"""
Result under test: at full equilibrium a dilute complex AB outnumbers both
isolated A and isolated B exactly when its binding energy
    E_b = E_A + E_B - E_AB
exceeds the larger of the formation energies E_A and E_B (equal site
densities, no entropy differences, same chemical potentials and Fermi level).
Example: V = Al vacancy, O = oxygen on an N site, VO = their pair, in AlN.
Defect energies are round model parameters. Energies are in eV, the Fermi
level is measured from the valence-band edge, concentrations are in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

k_B = const.k / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# ---- Exact enumeration of a ring with alternating A and B sites ----------
# Every A site has two neighbouring B sites; clusters above a pair are barred.
ring_sites = 14
codes = np.arange(2**ring_sites)
occupied = (codes[:, None] >> np.arange(ring_sites)) & 1
neighbours = np.roll(occupied, 1, axis=1) + np.roll(occupied, -1, axis=1)
allowed = np.all(occupied * neighbours <= 1, axis=1)
occupied, neighbours = occupied[allowed], neighbours[allowed]
number_A = occupied[:, ::2].sum(axis=1)
number_B = occupied[:, 1::2].sum(axis=1)
number_pairs = (occupied * neighbours).sum(axis=1) / 2
lone = occupied * (neighbours == 0)
lone_A, lone_B = lone[:, ::2].sum(axis=1), lone[:, 1::2].sum(axis=1)
ring_E_A, ring_E_B = 12.0, 10.0                            # units of kT


def ring_log_ratio(binding, lone_number):
    weight = np.exp(-ring_E_A * number_A - ring_E_B * number_B
                    + binding * number_pairs)
    return np.log((weight @ number_pairs) / (weight @ lone_number))


ring_beats_A = brentq(ring_log_ratio, 5, 14, args=(lone_A,))
ring_beats_B = brentq(ring_log_ratio, 5, 14, args=(lone_B,))
assert abs(ring_beats_A - (ring_E_B - np.log(2))) < 0.01
assert abs(ring_beats_B - (ring_E_A - np.log(2))) < 0.01

# ---- AlN example: rough host data and round defect parameters ------------
T = 1500.0
kT = k_B * T
a_nm, c_nm, gap, permittivity = 0.311, 0.498, 6.0, 9.0
mass_e, mass_h = 0.3, 3.0
donors = 1e18
N_sites = 2 / (np.sqrt(3) / 2 * a_nm**2 * c_nm) * 1e21


def charge_states(neutral, acceptor_levels=(), donor_level=None):
    """Formation energy of each charge state with the Fermi level at zero."""
    energies = {0: neutral}
    for i, level in enumerate(acceptor_levels):
        energies[-i - 1] = energies[-i] + level
    if donor_level is not None:
        energies[1] = neutral - donor_level
    return energies


levels_V, levels_VO, level_O = (1.5, 2.2, 3.0), (1.3, 2.0), 5.0
neutral_V, neutral_O, neutral_VO = 7.4, 2.9, 6.2
defects = {"V": charge_states(neutral_V, levels_V),
           "O": charge_states(neutral_O, donor_level=level_O),
           "VO": charge_states(neutral_VO, levels_VO)}


def formation(name, fermi):
    """Lowest formation energy and the charge that gives it."""
    return min((E + q * fermi, q) for q, E in defects[name].items())


def binding_energy(fermi):
    return (formation("V", fermi)[0] + formation("O", fermi)[0]
            - formation("VO", fermi)[0])


def populations(states, fermi, screening=0.0, factor=1.0):
    """Concentration of every charge state; screening lowers E by q^2 u."""
    return {q: factor * N_sites
            * np.exp(-(E + q * fermi - q * q * screening) / kT)
            for q, E in states.items()}


def band_density(mass):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * T
                / const.h**2)**1.5 * 1e-6


def electrons(fermi, band_gap=gap):
    return band_density(mass_e) * np.exp((fermi - band_gap) / kT)


def solve_crystal(donor_density, factors=None, screened=False, extra=None):
    """Fermi level from neutrality, total concentrations, screening energy."""
    factors = factors or {}
    species = dict(defects, **(extra or {}))

    def all_populations(fermi, u):
        return {name: populations(states, fermi, u, factors.get(name, 1.0))
                for name, states in species.items()}

    def net_charge(fermi, u):
        defect_charge = sum(q * c for p in all_populations(fermi, u).values()
                            for q, c in p.items())
        holes = band_density(mass_h) * np.exp(-fermi / kT)
        return defect_charge + donor_density + holes - electrons(fermi)

    u = 0.0
    for _ in range(200):
        fermi = brentq(net_charge, 2.5, 5.5, args=(u,), xtol=1e-13)
        pops = all_populations(fermi, u)
        if not screened:
            break
        strength = donor_density + electrons(fermi) + sum(
            q * q * c for p in pops.values() for q, c in p.items())
        length = np.sqrt(permittivity * kT
                         / (4 * np.pi * coulomb * strength * 1e-21))
        new_u = coulomb / (2 * permittivity * length)
        if abs(new_u - u) < 1e-10:
            break
        u = 0.5 * (u + new_u)
    else:
        raise RuntimeError("screening iteration did not converge")
    return fermi, {n: sum(p.values()) for n, p in pops.items()}, u


fermi, density, _ = solve_crystal(donors)
E_V, E_O, E_VO = (formation(n, fermi)[0] for n in ("V", "O", "VO"))
E_b = binding_energy(fermi)
assert E_b > max(E_V, E_O)
assert density["VO"] > max(density["V"], density["O"])

# Slope of the binding energy against the charges of the stable states.
for test_fermi in (1.0, 1.7, 2.1, 2.5, 3.5, 4.0, 5.3):
    slope = (binding_energy(test_fermi + 1e-4)
             - binding_energy(test_fermi - 1e-4)) / 2e-4
    q_V, q_O, q_VO = (formation(n, test_fermi)[1] for n in ("V", "O", "VO"))
    assert abs(slope - (q_V + q_O - q_VO)) < 1e-7


# Window edges: charge-summed concentrations against the energy criterion.
# The upper edge is only formal: there E_V = E_VO = 0.30 eV, which puts each
# defect on about a tenth of the sites, beyond the dilute limit.
def log_excess(level, rival):
    return np.log(sum(populations(defects["VO"], level).values())
                  / sum(populations(defects[rival], level).values()))


window_low = brentq(log_excess, 3.2, 4.2, args=("O",))
window_high = brentq(log_excess, 4.2, 4.9, args=("V",))
rule_low = brentq(lambda x: formation("V", x)[0] - binding_energy(x), 3.2, 4.2)
rule_high = brentq(lambda x: formation("O", x)[0] - binding_energy(x), 4.2, 4.9)
assert abs(window_low - rule_low) < 1e-3
assert abs(window_high - rule_high) < 1e-3

# Three binding energies at the same Fermi level: none, one, both beaten.
regimes = []
for trial in (1.0, 2.0, 2.5):
    shifted = {q: E + E_b - trial for q, E in defects["VO"].items()}
    pair_density = sum(populations(shifted, fermi).values())
    beaten = sum(pair_density > density[n] for n in ("V", "O"))
    regimes.append((trial, pair_density, beaten))
assert [r[2] for r in regimes] == [0, 1, 2]

# Without other donors, neutrality limits the pair to half the lone oxygen.
fermi_undoped, undoped, _ = solve_crystal(0.0)
assert undoped["VO"] / undoped["O"] < 0.5

# ---- Frozen totals: pairing equilibrates, creation does not --------------
T_frozen, total_frozen, E_b_frozen = 700.0, 1e18, 1.0
kT_frozen = k_B * T_frozen
K = N_sites * np.exp(-E_b_frozen / kT_frozen)
free_frozen = (-K + np.sqrt(K * K + 4 * K * total_frozen)) / 2
paired_frozen = total_frozen - free_frozen
# Independent check: most probable pair number in a finite crystal.
M = 1e8
defect_number = round(M * total_frozen / N_sites)
pairs = np.arange(defect_number + 1)


def log_choose(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


log_weight = (log_choose(M, pairs)
              + 2 * log_choose(M - pairs, defect_number - pairs)
              + pairs * E_b_frozen / kT_frozen)
free_counted = defect_number - pairs[np.argmax(log_weight)]
assert abs(free_counted - free_frozen * M / N_sites) < 2
assert paired_frozen > free_frozen and E_b_frozen < min(E_V, E_O)

# ---- Effects left out of the simple rule ---------------------------------
orientations, entropy_loss = 4, 3.0                       # entropy in k
bond = 3 / 8 * c_nm
point_first = 3 * coulomb / (permittivity * bond)
point_second = point_first - coulomb / (permittivity * a_nm)
VO2 = {"VO2": {-1: defects["V"][-3] + 2 * defects["O"][1]
               - E_b - point_second}}
pair_factor = {"VO": orientations * np.exp(-entropy_loss)}
all_factors = dict(pair_factor, VO2=6 * np.exp(-2 * entropy_loss))
cases = {
    "orientations+entropy": solve_crystal(donors, pair_factor),
    "screening": solve_crystal(donors, screened=True),
    "second oxygen": solve_crystal(donors, extra=VO2),
    "all three": solve_crystal(donors, all_factors, True, VO2)}
for _, result, _ in cases.values():
    assert result["VO"] > max(result["V"], result["O"])

# ---- Printed numbers -----------------------------------------------------
print(f"Ring: E_A, E_B = {ring_E_A:.1f}, {ring_E_B:.1f} kT")
print(f"Ring: pair beats A above E_b = {ring_beats_A:.3f} kT")
print(f"Ring: pair beats B above E_b = {ring_beats_B:.3f} kT")
print(f"AlN lattice a, c = {a_nm:.3f}, {c_nm:.3f} nm (rough)")
print(f"Gap = {gap:.1f} eV, permittivity = {permittivity:.1f} (rough)")
print(f"Electron, hole mass = {mass_e:.1f}, {mass_h:.1f} m_e (rough)")
print(f"T = {T:.0f} K, kT = {kT:.4f} eV")
print(f"Site density N = {N_sites:.3e} cm^-3")
print(f"Background donors = {donors:.1e} cm^-3")
print(f"Neutral E_V, E_O, E_VO = {neutral_V}, {neutral_O}, {neutral_VO} eV")
print(f"V levels 0/-, -/2-, 2-/3- = {levels_V} eV")
print(f"VO levels 0/-, -/2- = {levels_VO} eV; O level +/0 = {level_O} eV")
for name, states in defects.items():
    charge = formation(name, fermi)[1]
    print(f"{name}: stable q = {charge:+d}, E at E_F=0: {states[charge]:.2f} eV")
print(f"Solved Fermi level = {fermi:.4f} eV")
print(f"E_V, E_O, E_VO = {E_V:.3f}, {E_O:.3f}, {E_VO:.3f} eV")
print(f"Binding energy E_b = {E_b:.3f} eV")
print(f"Margin E_b - max(E_V, E_O) = {E_b - max(E_V, E_O):.3f} eV")
for name in ("V", "O", "VO"):
    print(f"[{name}] = {density[name]:.3e} cm^-3")
print(f"[VO]/[V] = {density['VO'] / density['V']:.1f}")
print(f"[VO]/[O] = {density['VO'] / density['O']:.1f}")
print(f"Formal dilute window for E_F = {window_low:.3f} to {window_high:.3f} eV")
print(f"E_b at E_F = 2.5 eV: {binding_energy(2.5):.3f} eV")
for trial, pair_density, beaten in regimes:
    print(f"Fixed E_F, E_b={trial:.1f} eV: [VO]={pair_density:.2e} cm^-3,"
          f" beats {beaten}")
print(f"No background donors: E_F = {fermi_undoped:.4f} eV")
print(f"No background donors: [VO]/[O] = {undoped['VO'] / undoped['O']:.3f}")
print(f"Frozen: T = {T_frozen:.0f} K, E_b = {E_b_frozen:.1f} eV")
print(f"Frozen: total of each defect = {total_frozen:.1e} cm^-3")
print(f"Frozen: N exp(-E_b/kT) = {K:.2e} cm^-3")
print(f"Frozen: pairs = {paired_frozen:.3e} cm^-3")
print(f"Frozen: each isolated = {free_frozen:.3e} cm^-3")
print(f"Frozen: kT ln(N/[B]) = "
      f"{kT_frozen * np.log(N_sites / free_frozen):.3f} eV")
print(f"Four orientations: kT ln 4 = {kT * np.log(orientations):.3f} eV")
print(f"Assumed entropy loss 3k: 3kT = {entropy_loss * kT:.3f} eV")
print(f"Screening energy per q^2 = {cases['screening'][2]:.4f} eV")
print(f"Screening cut of E_b = {6 * cases['screening'][2]:.3f} eV")
print(f"Point-charge binding, first O = {point_first:.2f} eV")
print(f"Point-charge binding, second O = {point_second:.2f} eV")
second = cases["second oxygen"][1]
print(f"Second O allowed: [VO2]/[VO] = {second['VO2'] / second['VO']:.2f}")
print(f"Electrons, gap {gap:.1f} eV: {electrons(fermi):.1e} cm^-3")
print(f"Electrons, gap {gap - 1:.1f} eV: "
      f"{electrons(fermi, gap - 1):.1e} cm^-3")
for label, (level, result, _) in cases.items():
    print(f"{label}: E_F={level:.3f} eV, VO/V={result['VO'] / result['V']:.1f},"
          f" VO/O={result['VO'] / result['O']:.1f}")
print("PASS")
```

Printed output:

```
Ring: E_A, E_B = 12.0, 10.0 kT
Ring: pair beats A above E_b = 9.307 kT
Ring: pair beats B above E_b = 11.307 kT
AlN lattice a, c = 0.311, 0.498 nm (rough)
Gap = 6.0 eV, permittivity = 9.0 (rough)
Electron, hole mass = 0.3, 3.0 m_e (rough)
T = 1500 K, kT = 0.1293 eV
Site density N = 4.795e+22 cm^-3
Background donors = 1.0e+18 cm^-3
Neutral E_V, E_O, E_VO = 7.4, 2.9, 6.2 eV
V levels 0/-, -/2-, 2-/3- = (1.5, 2.2, 3.0) eV
VO levels 0/-, -/2- = (1.3, 2.0) eV; O level +/0 = 5.0 eV
V: stable q = -3, E at E_F=0: 14.10 eV
O: stable q = +1, E at E_F=0: -2.10 eV
VO: stable q = -2, E at E_F=0: 9.50 eV
Solved Fermi level = 4.0088 eV
E_V, E_O, E_VO = 2.074, 1.909, 1.482 eV
Binding energy E_b = 2.500 eV
Margin E_b - max(E_V, E_O) = 0.426 eV
[V] = 5.178e+15 cm^-3
[O] = 1.852e+16 cm^-3
[VO] = 5.015e+17 cm^-3
[VO]/[V] = 96.8
[VO]/[O] = 27.1
Formal dilute window for E_F = 3.867 to 4.600 eV
E_b at E_F = 2.5 eV: 2.000 eV
Fixed E_F, E_b=1.0 eV: [VO]=4.58e+12 cm^-3, beats 0
Fixed E_F, E_b=2.0 eV: [VO]=1.05e+16 cm^-3, beats 1
Fixed E_F, E_b=2.5 eV: [VO]=5.01e+17 cm^-3, beats 2
No background donors: E_F = 3.8366 eV
No background donors: [VO]/[O] = 0.498
Frozen: T = 700 K, E_b = 1.0 eV
Frozen: total of each defect = 1.0e+18 cm^-3
Frozen: N exp(-E_b/kT) = 3.03e+15 cm^-3
Frozen: pairs = 9.465e+17 cm^-3
Frozen: each isolated = 5.353e+16 cm^-3
Frozen: kT ln(N/[B]) = 0.827 eV
Four orientations: kT ln 4 = 0.179 eV
Assumed entropy loss 3k: 3kT = 0.388 eV
Screening energy per q^2 = 0.0176 eV
Screening cut of E_b = 0.106 eV
Point-charge binding, first O = 2.57 eV
Point-charge binding, second O = 2.06 eV
Second O allowed: [VO2]/[VO] = 6.22
Electrons, gap 6.0 eV: 9.4e+12 cm^-3
Electrons, gap 5.0 eV: 2.2e+16 cm^-3
orientations+entropy: E_F=4.104 eV, VO/V=9.3, VO/O=48.8
screening: E_F=3.974 eV, VO/V=64.4, VO/O=18.0
second oxygen: E_F=3.920 eV, VO/V=193.2, VO/O=3.4
all three: E_F=4.062 eV, VO/V=6.4, VO/O=28.0
PASS
```
